# Hubbard's exchange correction to screening in a two-dimensional channel: a program that tests the result

```python
# Result under test: the Hubbard exchange local field of a 2D electron gas,
#   G(q) = (1/g) q / sqrt(q^2 + kF^2),
# and the static screening it gives:
#   felt by a channel electron: eps_e = 1 - v (1-G) chi0
#   felt by a test charge:      1/eps_t = 1 + v chi0/(1 - v (1-G) chi0)
# g: number of equally filled spin/valley species; kF: Fermi wave number;
# v = 2 pi/q: Coulomb interaction; chi0: free static density response.
# Effective atomic units: hbar = m = e^2/kappa = 1, length a*, energy Ha*.
# Gx denotes the local field from the complete first-order exchange response.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.interpolate import PchipInterpolator
from scipy.special import jv, yv, jvp, yvp

pi = np.pi


def gauss(n, lo, hi):
    x, w = np.polynomial.legendre.leggauss(n)
    return lo + (hi - lo) * (x + 1) / 2, w * (hi - lo) / 2


def hubbard(q, kF, g):
    return q / np.sqrt(q**2 + kF**2) / g


def lindhard(q, kF):
    """Static 2D polarizability divided by the density of states."""
    return 1 - np.sqrt(np.clip(1 - (2 * kF / q)**2, 0, None))


# ---- complete first-order exchange, kF = 1, from integrals over crescents
def crescent(q, n):
    """Nodes in Kx, weights, outer and inner half-heights of the crescent."""
    th, wt = gauss(n, 0, pi / 2)
    edges = [0, 1 - q / 2, 1 + q / 2] if q < 2 else [q / 2 - 1, q / 2 + 1]
    xs, ws = [], []
    for lo, hi in zip(edges[:-1], edges[1:]):
        xs.append(lo + (hi - lo) * np.sin(th)**2)
        ws.append((hi - lo) * np.sin(2 * th) * wt)
    x, w = np.concatenate(xs), np.concatenate(ws)
    outer = np.sqrt(np.clip(1 - (x - q / 2)**2, 0, None))
    inner = np.sqrt(np.clip(1 - (x + q / 2)**2, 0, None))
    return x, w, outer, inner


def strip_pair(a, b, D):
    """Integral of 1/sqrt(D^2+(y-y')^2) over |y|<a, |y'|<b."""
    def F(u):
        return u * np.arcsinh(u / D) - np.sqrt(u * u + D * D)
    return 2 * (F(a + b) - F(a - b))


def polarizability_from_sum(q, n=160):
    x, w, outer, inner = crescent(q, n)
    return 2 / pi * np.sum(w * (outer - inner) / (q * x))


def exchange_field(q, n=160):
    """g * Gx(q) at kF = 1."""
    x, w, outer, inner = crescent(q, n)
    X, Y = x[:, None], x[None, :]

    def W(D):
        o, i, op, ip = outer[:, None], inner[:, None], outer, inner
        return (strip_pair(o, op, D) - strip_pair(o, ip, D)
                - strip_pair(i, op, D) + strip_pair(i, ip, D))
    same = W(np.maximum(abs(X - Y), 1e-14)) * (1 / X - 1 / Y)**2
    cross = W(X + Y) * (1 / X + 1 / Y)**2
    S = w @ (same - cross) @ w
    return -S / (4 * pi**2 * q * polarizability_from_sum(q, n)**2)


for q in (0.7, 1.6, 2.5, 4.0):
    assert abs(polarizability_from_sum(q) / lindhard(q, 1.0) - 1) < 1e-3
coarse, fine = exchange_field(1.0, 80), exchange_field(1.0, 160)
assert abs(coarse / fine - 1) < 3e-3


# ---- first-order exchange response against self-consistent Hartree-Fock
def lattice_test():
    basis = np.array([(i, j) for i in range(-4, 5) for j in (-1, 0, 1)])
    diff = basis[:, None, :] - basis[None, :, :]
    length = np.sqrt((diff**2).sum(-1))
    v = np.where(length > 0, 2 * pi / np.where(length > 0, length, 1), 0)
    # element [k1,k2,m1,m2] is nonzero only when k1-m1 = k2-m2
    match = (diff[:, None, :, None, :] == diff[None, :, None, :, :]).all(-1)
    tensor = match * v[:, None, :, None]
    shift = (diff == np.array([3, 0])).all(-1).astype(float)
    kinetic = np.diag((basis**2).sum(1) / 2.0)
    U = 1e-4

    def response(strength):
        rho = np.zeros_like(kinetic)
        for _ in range(14):
            fock = -strength * np.einsum('abcd,cd->ab', tensor, rho)
            h = kinetic + U * (shift + shift.T) + fock
            vec = np.linalg.eigh(h)[1][:, :5]
            rho = vec @ vec.T
        return np.sum(shift * rho) / U
    numeric = (response(1e-3) - response(-1e-3)) / 2e-3
    sea = np.array([(0, 0), (1, 0), (-1, 0), (0, 1), (0, -1)], float)
    Q = np.array([3.0, 0.0])

    def e(k):
        return (k**2).sum(-1) / 2
    a = 1 / (e(sea + Q) - e(sea))
    b = 1 / (e(sea - Q) - e(sea))
    formula = 0.0
    for i, p in enumerate(sea):
        for j, s in enumerate(sea):
            if i != j:
                formula += (2 * pi / np.linalg.norm(p - s)
                            * (a[i] - a[j])**2)
            formula -= (2 * pi / np.linalg.norm(p + Q - s)
                        * (a[i] + b[j])**2)
    return numeric, formula


hf_numeric, hf_formula = lattice_test()
assert abs(hf_numeric / hf_formula - 1) < 1e-3

# ---- averages over two Fermi discs (kF = 1)
r2, wr = gauss(12, 0, 1)
phi = 2 * pi * np.arange(24) / 24
disc = (np.sqrt(r2)[:, None] * np.exp(1j * phi)).ravel()
wd = np.repeat(wr / 24, 24)
for q in (0.5, 3.0):
    mean_sq = wd @ abs(q + disc[:, None] - disc[None, :])**2 @ wd
    assert abs(mean_sq - q**2 - 1) < 1e-10
mean_v3 = wd @ (3 / abs(3 + disc[:, None] - disc[None, :])) @ wd
hub_v3 = hubbard(3.0, 1.0, 1)
assert mean_v3 > 1 > hub_v3


# ---- limits of the first-order exchange field
def overlap(s):
    return 2 * np.arccos(s / 2) - s / 2 * np.sqrt(4 - s * s)


J = 2 * pi * quad(overlap, 0, 2)[0]      # disc-disc integral of 1/|p-p'|
slope_energy = 3 * J / (8 * pi**2)       # from d^2(exchange energy)/dn^2
slope_response = exchange_field(0.05) / 0.05
slope_hubbard = hubbard(0.05, 1.0, 1) / 0.05
assert abs(slope_energy - 2 / pi) < 1e-6
assert abs(slope_response / slope_energy - 1) < 0.02
tail = [q * (1 - exchange_field(q)) for q in (30.0, 60.0)]
tail_coefficient = 2 * tail[1] - tail[0]
assert abs(tail_coefficient / (64 / (45 * pi)) - 1) < 0.02


# ---- scattering: Born rate and phase shifts
def born_rate(k, potential):
    """Transport rate per unit impurity density."""
    th, w = gauss(80, 0, pi)
    V = potential(2 * k * np.sin(th / 2))
    return np.sum(w * V**2 * (1 - np.cos(th))) / pi


def phase_shifts(k, potential, scales, n=64, lmax=14):
    x, w = np.polynomial.legendre.leggauss(n)
    kk = np.append(k * (1 + x) / (1 - x), k)
    wk = 2 * k / (1 - x)**2 * w
    t, wt = gauss(240, 0, 1)
    th, wth = pi * t**2, 2 * pi * t * wt
    ki, kj = kk[:, None, None], kk[None, :, None]
    V = potential(np.sqrt((ki - kj)**2
                          + 4 * ki * kj * np.sin(th / 2)**2))
    ang = np.cos(np.outer(th, np.arange(lmax + 1))) * wth[:, None] / pi
    Vl = V @ ang
    den = k**2 - kk[:-1]**2
    prop = np.append(wk * kk[:-1] / den, -k * np.sum(wk / den)) / pi
    out = []
    for scale in scales:
        delta = []
        for l in range(lmax + 1):
            M = scale * Vl[:, :, l]
            K = np.linalg.solve(np.eye(n + 1) - M * prop, M[:, -1])
            delta.append(np.arctan(-K[-1] / 2))
        out.append(np.array(delta))
    return out


def rate_from_shifts(delta):
    return 4 * np.sum(np.sin(delta[:-1] - delta[1:])**2)


def radial_shift(k, depth):
    """s-wave shift in the potential depth*exp(-r^2/2), by integration."""
    def rhs(r, y):
        return [y[1], -y[1] / r
                - (k**2 - 2 * depth * np.exp(-r * r / 2)) * y[0]]
    R = 10.0
    y = solve_ivp(rhs, (1e-6, R), [1.0, 0.0], rtol=1e-9, atol=1e-11).y[:, -1]
    top = k * y[0] * jvp(0, k * R) - y[1] * jv(0, k * R)
    bottom = k * y[0] * yvp(0, k * R) - y[1] * yv(0, k * R)
    return np.arctan(top / bottom)


gaussian = phase_shifts(1.4, lambda q: 2 * pi * np.exp(-q * q / 2),
                        [-0.5, 0.5])
for depth, d in zip((-0.5, 0.5), gaussian):
    assert abs(np.sin(d[0] - radial_shift(1.4, depth))) < 3e-3

# ---- worked example: GaAs-like well, rough typical material values
mass, kappa, gap_eV, g = 0.067, 12.9, 1.42, 2
density_cm2, impurity_cm2, T, width_nm = 3e11, 1e10, 4.0, 10.0
a_nm = sc.physical_constants['Bohr radius'][0] * 1e9 * kappa / mass
Ha = (sc.physical_constants['Hartree energy in eV'][0] * mass / kappa**2)
kF = np.sqrt(4 * pi * density_cm2 * 1e-14 / g) * a_nm
EF = kF**2 / 2
n_imp = impurity_cm2 * 1e-14 * a_nm**2
L = width_nm / a_nm


def screened(local_field):
    return lambda q: 2 * pi / (q + g * lindhard(q, kF)
                               * (1 - local_field(q)))


def mobility(rate):
    tau = sc.hbar / (n_imp * rate * Ha * sc.e)
    return sc.e * tau / (mass * sc.m_e) * 1e4


def G_hub(q):
    return hubbard(q, kF, g)


V_rpa, V_hub = screened(lambda q: 0 * q), screened(G_hub)
rate_rpa, rate_hub = born_rate(kF, V_rpa), born_rate(kF, V_hub)
assert rate_hub > rate_rpa

# two dielectric functions, checked by iterating the induced density
rows = []
for ratio in (0.5, 1.0, 2.0):
    q = ratio * kF
    v, G = 2 * pi / q, G_hub(q)
    chi0 = -g / (2 * pi) * lindhard(q, kF)
    eps_rpa = 1 - v * chi0
    eps_e = 1 - v * (1 - G) * chi0
    eps_t = 1 / (1 + v * chi0 / eps_e)
    dn = 0.0
    for _ in range(400):
        dn = 0.8 * dn + 0.2 * chi0 * (1 + v * (1 - G) * dn)
    assert abs((1 + v * (1 - G) * dn) * eps_e - 1) < 1e-9
    assert abs((1 + v * dn) * eps_t - 1) < 1e-9
    assert eps_e < eps_rpa < eps_t
    rows.append((ratio, G, eps_rpa, eps_e, eps_t))

# complete first-order exchange in place of the Hubbard form
qs = np.linspace(0.1, 2.0, 20)
gGx = np.array([exchange_field(q, 100) for q in qs])
table = PchipInterpolator(np.append(0, qs), np.append(0, gGx))
rate_x = born_rate(kF, screened(lambda q: table(q / kF) / g))
# unlike-spin hole as deep as the like-spin hole
rate_deep = born_rate(kF, screened(lambda q: g * G_hub(q)))

# finite well width, impurities in the central plane
z, wz = gauss(80, -L / 2, L / 2)
rho = wz * 2 / L * np.cos(pi * z / L)**2


def form(q):
    E = np.exp(-q[:, None, None] * abs(z[:, None] - z[None, :]))
    return np.einsum('i,qij,j->q', rho, E, rho)


def V_wide(q, use_field):
    Q = np.sqrt(q**2 + kF**2)
    G = use_field * q * form(Q) / (Q * form(q)) / g
    centre = np.exp(-q[:, None] * abs(z)) @ rho
    return 2 * pi * centre / (q + g * form(q) * (1 - G))


wide_rpa = born_rate(kF, lambda q: V_wide(q, 0))
wide_hub = born_rate(kF, lambda q: V_wide(q, 1))


# temperature: thermal polarizability and average over carrier energy
def thermal_mobility_ratio():
    kT = sc.k * T / sc.e / Ha
    mu = kT * np.log(np.expm1(EF / kT))
    t = np.linspace(-20, 20, 401)
    weight = 1 / np.cosh(t / 2)**2
    weight /= weight.sum()
    E = mu + kT * t
    assert E.min() > 0
    th, w = gauss(80, 0, pi)
    Es, ws = E[::8], weight[::8] / weight[::8].sum()
    q = 2 * np.sqrt(2 * Es)[:, None] * np.sin(th / 2)
    P = lindhard(q[..., None], np.sqrt(2 * E)) @ weight
    V = 2 * pi / (q + g * P * (1 - G_hub(q)))
    rate = (V**2 * (1 - np.cos(th))) @ w / pi
    return np.sum(ws * Es / rate) / np.sum(ws * Es) * rate_hub


thermal = thermal_mobility_ratio()

# beyond the Born approximation: attractive (-) and repulsive (+) centres
full = {}
for name, V, born in (('RPA', V_rpa, rate_rpa),
                      ('Hubbard', V_hub, rate_hub)):
    weak, minus, plus = phase_shifts(kF, V, [1e-3, -1.0, 1.0])
    assert abs(rate_from_shifts(weak) / 1e-6 / born - 1) < 3e-3
    full[name] = rate_from_shifts(minus), rate_from_shifts(plus)
check = phase_shifts(kF, V_hub, [-1.0, 1.0], n=44)
for d, ref in zip(check, full['Hubbard']):
    assert abs(rate_from_shifts(d) / ref - 1) < 0.02

E1 = pi**2 / (2 * L**2)
kFl = kF**2 / (n_imp * rate_hub)

print(f"Hartree-Fock lattice chi1: SCF {hf_numeric:.5f}, "
      f"formula {hf_formula:.5f} (model units)")
print(f"small-q slope of g*G*kF/q: exchange energy {slope_energy:.4f}")
print(f"  same from response at q=0.05 kF: {slope_response:.4f}")
print(f"  same from Hubbard: {slope_hubbard:.4f}")
print(f"large-q coefficient of -kF/q in g*Gx: {tail_coefficient:.4f}")
print(f"  analytic 64/(45 pi): {64 / (45 * pi):.4f}")
print(f"q=3kF: disc mean of v(q+p-p')/v(q) {mean_v3:.4f}, "
      f"Hubbard {hub_v3:.4f}")
for q in (0.5, 1.0, 1.5, 2.0, 3.0, 6.0):
    print(f"q/kF={q:.1f}: g*G Hubbard {hubbard(q, 1.0, 1):.3f}, "
          f"first-order exchange {exchange_field(q):.3f}")
print(f"input: mass {mass} m_e, kappa {kappa}, gap {gap_eV} eV, g {g}")
print(f"input: electrons {density_cm2:.1e}, "
      f"impurities {impurity_cm2:.1e} cm^-2")
print(f"input: temperature {T} K, well width {width_nm} nm")
print(f"effective Bohr radius {a_nm:.2f} nm, Hartree {Ha:.5f} eV")
print(f"kF {kF / a_nm:.4f} nm^-1, Fermi energy {EF * Ha:.5f} eV")
print(f"kF*a* {kF:.3f}, r_s {np.sqrt(2 * g) / (g * kF) * np.sqrt(g):.3f}")
print(f"Thomas-Fermi wave number {g / a_nm:.4f} nm^-1")
for ratio, G, e0, e1, e2 in rows:
    print(f"q/kF={ratio:.1f}: G {G:.3f}, eps RPA {e0:.3f}, "
          f"electron {e1:.3f}, test charge {e2:.3f}")
qs2 = g * (1 - G_hub(2 * kF)) / a_nm
print(f"screening wave number at 2kF {qs2:.4f} nm^-1 "
      f"= {qs2 / 10:.5f} angstrom^-1")
unit = Ha * a_nm**2
print(f"|V(2kF)| RPA {V_rpa(2 * kF) * unit:.3f}, "
      f"Hubbard {V_hub(2 * kF) * unit:.3f} eV nm^2")
print(f"Born mobility RPA {mobility(rate_rpa):.4g} cm^2/Vs")
print(f"Born mobility Hubbard {mobility(rate_hub):.4g} cm^2/Vs")
print(f"  ratio Hubbard/RPA {rate_rpa / rate_hub:.3f}")
print(f"Born mobility first-order exchange {mobility(rate_x):.4g} cm^2/Vs")
print(f"Born mobility, doubled G {mobility(rate_deep):.4g} cm^2/Vs")
print(f"finite width: RPA {mobility(wide_rpa):.4g}, "
      f"Hubbard {mobility(wide_hub):.4g} cm^2/Vs")
print(f"  ratio Hubbard/RPA {wide_rpa / wide_hub:.3f}")
print(f"mobility at {T} K over T=0 (Hubbard, Born) {thermal:.3f}")
for name, (att, rep) in full.items():
    print(f"phase shifts, {name}: attractive {mobility(att):.4g}, "
          f"repulsive {mobility(rep):.4g} cm^2/Vs")
print(f"  ratio Hubbard/RPA: attractive "
      f"{full['RPA'][0] / full['Hubbard'][0]:.3f}, repulsive "
      f"{full['RPA'][1] / full['Hubbard'][1]:.3f}")
print(f"second subband above first {3 * E1 * Ha:.3f} eV (hard walls)")
print(f"two-band mass rise, rough {2 * (E1 + EF) * Ha / gap_eV:.3f}")
print(f"kF times mean free path (Hubbard, Born) {kFl:.1f}")
print("no test failed")
```

Output:

```
Hartree-Fock lattice chi1: SCF -24.43493, formula -24.43319 (model units)
small-q slope of g*G*kF/q: exchange energy 0.6366
  same from response at q=0.05 kF: 0.6367
  same from Hubbard: 0.9988
large-q coefficient of -kF/q in g*Gx: 0.4520
  analytic 64/(45 pi): 0.4527
q=3kF: disc mean of v(q+p-p')/v(q) 1.0313, Hubbard 0.9487
q/kF=0.5: g*G Hubbard 0.447, first-order exchange 0.323
q/kF=1.0: g*G Hubbard 0.707, first-order exchange 0.687
q/kF=1.5: g*G Hubbard 0.832, first-order exchange 1.189
q/kF=2.0: g*G Hubbard 0.894, first-order exchange 3.588
q/kF=3.0: g*G Hubbard 0.949, first-order exchange 1.052
q/kF=6.0: g*G Hubbard 0.986, first-order exchange 0.970
input: mass 0.067 m_e, kappa 12.9, gap 1.42 eV, g 2
input: electrons 3.0e+11, impurities 1.0e+10 cm^-2
input: temperature 4.0 K, well width 10.0 nm
effective Bohr radius 10.19 nm, Hartree 0.01096 eV
kF 0.1373 nm^-1, Fermi energy 0.01072 eV
kF*a* 1.399, r_s 1.011
Thomas-Fermi wave number 0.1963 nm^-1
q/kF=0.5: G 0.224, eps RPA 3.860, electron 3.220, test charge 8.930
q/kF=1.0: G 0.354, eps RPA 2.430, electron 1.924, test charge 3.891
q/kF=2.0: G 0.447, eps RPA 1.715, electron 1.395, test charge 2.051
screening wave number at 2kF 0.1085 nm^-1 = 0.01085 angstrom^-1
|V(2kF)| RPA 1.489, Hubbard 1.831 eV nm^2
Born mobility RPA 7.013e+04 cm^2/Vs
Born mobility Hubbard 4.548e+04 cm^2/Vs
  ratio Hubbard/RPA 0.648
Born mobility first-order exchange 1.658e+04 cm^2/Vs
Born mobility, doubled G 2.608e+04 cm^2/Vs
finite width: RPA 9.118e+04, Hubbard 6.658e+04 cm^2/Vs
  ratio Hubbard/RPA 0.730
mobility at 4.0 K over T=0 (Hubbard, Born) 0.987
phase shifts, RPA: attractive 4.528e+04, repulsive 2.175e+05 cm^2/Vs
phase shifts, Hubbard: attractive 4.276e+04, repulsive 1.453e+05 cm^2/Vs
  ratio Hubbard/RPA: attractive 0.944, repulsive 0.668
second subband above first 0.168 eV (hard walls)
two-band mass rise, rough 0.094
kF times mean free path (Hubbard, Born) 56.4
no test failed
```
